# Four Equations of State Near Equilibrium and Their Implied B'': test program

```python
"""
Four equations of state with the same E0, V0, B0 and B' have energies that
agree through cubic order in V - V0 and first differ at quartic order, where
the implied second pressure derivative B'' enters:
  e = s^2/2 - (c+1) s^3/6 + [beta + (c+1)(c+2)] s^4/24 + ...
Symbols: u = V/V0, s = u - 1, t = -ln(u), e = (E-E0)/(B0 V0), p = P/B0,
c = B' at zero pressure, beta = B0 B'' at zero pressure.
"""
import mpmath as mp
import sympy as sp
from scipy import constants

mp.mp.dps = 40
u, c = sp.symbols("u c", positive=True)
t = sp.symbols("t", real=True)
R = sp.Rational

f = (u**R(-2, 3) - 1) / 2
y = 1 - u**R(1, 3)
eta = R(3, 2) * (c - 1)
log_strain = -sp.log(u)

energy = {
    "Murnaghan": u * (u**(-c) / (c - 1) + 1) / c - 1 / (c - 1),
    "Birch-Murnaghan": R(9, 2) * f**2 * (1 + (c - 4) * f),
    "Vinet": 9 / eta**2 * (1 + (eta * y - 1) * sp.exp(eta * y)),
    "Poirier-Tarantola": log_strain**2 / 2 + (c - 2) * log_strain**3 / 6,
}
pressure = {
    "Murnaghan": (u**(-c) - 1) / c,
    "Birch-Murnaghan": R(3, 2) * (u**R(-7, 3) - u**R(-5, 3))
    * (1 + R(3, 4) * (c - 4) * (u**R(-2, 3) - 1)),
    "Vinet": 3 * y / (1 - y)**2 * sp.exp(eta * y),
    "Poirier-Tarantola": (log_strain + (c - 2) * log_strain**2 / 2) / u,
}
beta_formula = {
    "Murnaghan": sp.Integer(0),
    "Birch-Murnaghan": -(c**2 - 7 * c + R(143, 9)),
    "Vinet": -(c**2 / 4 + c / 2 - R(19, 36)),
    "Poirier-Tarantola": -(c**2 - 3 * c + 3),
}
third_t_derivative = {
    "Murnaghan": c**2,
    "Birch-Murnaghan": 7 * c - R(143, 9),
    "Vinet": R(7, 9) + 2 * eta / 3 + eta**2 / 3,
    "Poirier-Tarantola": 3 * (c - 1),
}
names = list(energy)


def is_zero(expression):
    return sp.simplify(sp.expand(expression)) == 0


# Bulk modulus and its pressure derivatives from their definitions.
beta = {}
for name in names:
    e = energy[name]
    p_def = -sp.diff(e, u)
    bulk = -u * sp.diff(p_def, u)
    bulk_1 = sp.diff(bulk, u) / sp.diff(p_def, u)
    bulk_2 = sp.diff(bulk_1, u) / sp.diff(p_def, u)
    assert is_zero(e.subs(u, 1))
    assert is_zero(p_def.subs(u, 1))
    assert is_zero(bulk.subs(u, 1) - 1)
    assert is_zero(bulk_1.subs(u, 1) - c)
    beta[name] = sp.expand(sp.simplify(bulk_2.subs(u, 1)))
    assert is_zero(beta[name] - beta_formula[name])
    # Taylor coefficients of the energy in the volume.
    assert is_zero(sp.diff(e, u, 2).subs(u, 1) - 1)
    assert is_zero(sp.diff(e, u, 3).subs(u, 1) + c + 1)
    fourth = sp.diff(e, u, 4).subs(u, 1)
    assert is_zero(fourth - beta_formula[name] - (c + 1) * (c + 2))
    # Taylor coefficients of the pressure in the logarithmic strain.
    p_t = pressure[name].subs(u, sp.exp(-t))
    assert is_zero(sp.diff(p_t, t).subs(t, 0) - 1)
    assert is_zero(sp.diff(p_t, t, 2).subs(t, 0) - c)
    third = sp.diff(p_t, t, 3).subs(t, 0)
    assert is_zero(third - third_t_derivative[name])
    assert is_zero(third - c**2 - beta[name])

e_num = {n: sp.lambdify((u, c), energy[n], "mpmath") for n in names}
p_num = {n: sp.lambdify((u, c), pressure[n], "mpmath") for n in names}
b_num = {n: sp.lambdify(c, beta[n], "mpmath") for n in names}

# Integrated pressure must reproduce the energy at finite strain.
for name in names:
    for slope in (mp.mpf("3.3"), mp.mpf("4.5")):
        for ratio in (mp.mpf("0.7"), mp.mpf("1.1")):
            work = -mp.quad(lambda v: p_num[name](v, slope), [1, ratio])
            assert abs(work - e_num[name](ratio, slope)) < mp.mpf("1e-20")

# Murnaghan: the bulk modulus is linear in pressure at finite compression.
slope = mp.mpf("4.5")
ratio = mp.mpf("0.7")
bulk_finite = ratio * mp.diff(lambda v: e_num["Murnaghan"](v, slope), ratio, 2)
assert abs(bulk_finite - 1 - slope * p_num["Murnaghan"](ratio, slope)) < 1e-10

# Leading differences of energy and pressure at very small strain.
for name in names[1:]:
    for s in (mp.mpf("-1e-5"), mp.mpf("1e-5")):
        de = e_num[name](1 + s, slope) - e_num["Murnaghan"](1 + s, slope)
        dp = p_num[name](1 + s, slope) - p_num["Murnaghan"](1 + s, slope)
        assert abs(de / (b_num[name](slope) * s**4 / 24) - 1) < 1e-3
        assert abs(dp / (-b_num[name](slope) * s**3 / 6) - 1) < 1e-3


# Values of B' at which two forms imply the same B''.
def crossings(first, second):
    roots = sp.solve(sp.expand(beta[first] - beta[second]), c)
    return sorted(float(root) for root in roots)


bm_vinet = crossings("Birch-Murnaghan", "Vinet")
bm_pt = crossings("Birch-Murnaghan", "Poirier-Tarantola")
vinet_pt = crossings("Vinet", "Poirier-Tarantola")
half_width = 2 * float(mp.sqrt(7)) / 3
assert abs(bm_vinet[0] - (5 - half_width)) < 1e-12
assert abs(bm_vinet[1] - (5 + half_width)) < 1e-12
assert max(bm_pt + vinet_pt) < bm_vinet[0]


def ranked(values):
    return all(a > b for a, b in zip(values, values[1:]))


for trial, expected in ((3.2, False), (3.3, True), (4.5, True),
                        (6.7, True), (6.9, False)):
    assert ranked([b_num[n](mp.mpf(trial)) for n in names]) == expected

# Worked example with round model parameters.
V0, B0 = 20.0, 100.0                       # cubic angstrom, GPa
gpa_per_ev_a3 = constants.e / 1e-30 / 1e9
scale_ev = B0 * V0 / gpa_per_ev_a3
scale_mev = 1000 * scale_ev
s = mp.mpf("-0.1")
cubic = s**2 / 2 - (slope + 1) * s**3 / 6

for ratio in (mp.mpf("0.7"), mp.mpf("0.9")):
    assert ranked([p_num[n](ratio, slope) for n in names])
    assert ranked([e_num[n](ratio, slope) for n in names])
ratio = mp.mpf("1.1")
assert ranked([-p_num[n](ratio, slope) for n in names])
assert ranked([e_num[n](ratio, slope) for n in names])

print(f"V0 = {V0:.1f} A^3, B0 = {B0:.1f} GPa, B' = {float(slope):.1f}")
print(f"1 eV/A^3 = {gpa_per_ev_a3:.4f} GPa")
print(f"B0*V0 = {scale_ev:.4f} eV")
print(f"Common s^3 coefficient of e: {float(-(slope + 1) / 6):.5f}")
print("Form: B0*B'' | B'' (1/GPa) | s^4 coefficient of e")
for name in names:
    b = b_num[name](slope)
    q = (b + (slope + 1) * (slope + 2)) / 24
    print(f"{name}: {float(b):.4f} | {float(b) / B0:.6f} | {float(q):.5f}")

print(f"Cubic polynomial at V/V0=0.90: {float(cubic) * scale_mev:.3f} meV")
print("E-E0 at V/V0=0.90 (meV): full form | quartic polynomial")
for name in names:
    q = (b_num[name](slope) + (slope + 1) * (slope + 2)) / 24
    full = float(e_num[name](1 + s, slope)) * scale_mev
    quartic = float(cubic + q * s**4) * scale_mev
    assert abs(full - quartic) < abs(full - float(cubic) * scale_mev)
    print(f"{name}: {full:.3f} | {quartic:.3f}")

print("E minus E(Murnaghan) (micro-eV): full | leading quartic | ratio")
for name in names[1:]:
    deviation = []
    for text in ("0.98", "0.90"):
        v = mp.mpf(text)
        full = e_num[name](v, slope) - e_num["Murnaghan"](v, slope)
        lead = b_num[name](slope) * (v - 1)**4 / 24
        deviation.append(abs(full / lead - 1))
        a, b = (float(z) * scale_mev * 1000 for z in (full, lead))
        print(f"{name}, V/V0={text}: {a:.4f} | {b:.4f} | {a / b:.3f}")
    assert deviation[0] < 0.1 and deviation[0] < deviation[1]

print("Pressure (GPa) at V/V0 = 1.10 | 0.90 | 0.70")
for name in names:
    row = [float(p_num[name](mp.mpf(v), slope)) * B0
           for v in ("1.1", "0.9", "0.7")]
    print(f"{name}: {row[0]:.3f} | {row[1]:.3f} | {row[2]:.3f}")

print("B' where two forms imply equal B0*B'':")
print("Birch-Murnaghan = Vinet:", ", ".join(f"{x:.4f}" for x in bm_vinet))
print("Birch-Murnaghan = Poirier-Tarantola:",
      ", ".join(f"{x:.4f}" for x in bm_pt))
print("Vinet = Poirier-Tarantola:", ", ".join(f"{x:.4f}" for x in vinet_pt))
print("all assertions hold")
```

Output:

```
V0 = 20.0 A^3, B0 = 100.0 GPa, B' = 4.5
1 eV/A^3 = 160.2177 GPa
B0*V0 = 12.4830 eV
Common s^3 coefficient of e: -0.91667
Form: B0*B'' | B'' (1/GPa) | s^4 coefficient of e
Murnaghan: 0.0000 | 0.000000 | 1.48958
Birch-Murnaghan: -4.6389 | -0.046389 | 1.29630
Vinet: -6.7847 | -0.067847 | 1.20689
Poirier-Tarantola: -9.7500 | -0.097500 | 1.08333
Cubic polynomial at V/V0=0.90: 73.858 meV
E-E0 at V/V0=0.90 (meV): full form | quartic polynomial
Murnaghan: 76.042 | 75.717
Birch-Murnaghan: 75.711 | 75.476
Vinet: 75.559 | 75.364
Poirier-Tarantola: 75.369 | 75.210
E minus E(Murnaghan) (micro-eV): full | leading quartic | ratio
Birch-Murnaghan, V/V0=0.98: -0.4102 | -0.3860 | 1.062
Birch-Murnaghan, V/V0=0.90: -331.0101 | -241.2806 | 1.372
Vinet, V/V0=0.98: -0.5996 | -0.5646 | 1.062
Vinet, V/V0=0.90: -482.6803 | -352.8909 | 1.368
Poirier-Tarantola, V/V0=0.98: -0.8565 | -0.8114 | 1.056
Poirier-Tarantola, V/V0=0.90: -672.5850 | -507.1226 | 1.326
Pressure (GPa) at V/V0 = 1.10 | 0.90 | 0.70
Murnaghan: -7.750 | 13.480 | 88.401
Birch-Murnaghan: -7.696 | 13.365 | 80.307
Vinet: -7.671 | 13.313 | 76.836
Poirier-Tarantola: -7.632 | 13.249 | 73.671
B' where two forms imply equal B0*B'':
Birch-Murnaghan = Vinet: 3.2362, 6.7638
Birch-Murnaghan = Poirier-Tarantola: 3.2222
Vinet = Poirier-Tarantola: 1.4727, 3.1940
all assertions hold
```
